# The cheapest one-dimensional well for a given binding energy: verification in Python

```python
"""
Result under test: if a one-dimensional potential V(x) has its ground state at
E = -hbar^2 k^2/(2m), then  integral V^2 dx >= 4 hbar^4 k^3/(3 m^2),
with equality for V = -(hbar^2 k^2/m) sech^2(k x).
Scaled form: U = 2 m V/hbar^2, -psi'' + U psi = -k^2 psi, integral U^2 >= 16 k^3/3.
The 'cost' of a well is its integrated squared potential.
Also tested: the exponent of the band tail made by white-noise disorder, and the
change of cost from effects left out of a narrow amorphous-oxide wire. This is not
their whole effect on the band tail: a finite correlation length lowers the number
of tail levels mainly through the prefactor of exp(-S), which is not computed here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh


def ground(U, h):
    """Lowest eigenvalue and unit vector of -d2/dx2 + U on a grid of step h."""
    vals, vecs = eigh_tridiagonal(2 / h**2 + U, np.full(len(U) - 1, -1 / h**2),
                                  select="i", select_range=(0, 0))
    return vals[0], np.abs(vecs[:, 0])


# --- Different well shapes, each at its most favourable strength ---
h = 0.01
x = (np.arange(-1500, 1500) + 0.5) * h
shapes = {
    "sech2": 1 / np.cosh(x)**2,
    "square": (np.abs(x) < 1).astype(float),
    "Gaussian": np.exp(-x**2),
    "exponential": np.exp(-2 * np.abs(x)),
    "skewed": np.exp(-x**2) * (1 + 0.8 * np.tanh(2 * x)),
    "with barriers": (1 - 0.5 * x**2) * np.exp(-x**2 / 2),
}


def cost_ratio(strength, shape):
    energy, _ = ground(-strength * shape, h)
    k_well = np.sqrt(max(-energy, 1e-6))
    return h * np.sum((strength * shape)**2) / (16 * k_well**3 / 3)


best = {}
for name, shape in shapes.items():
    found = minimize_scalar(cost_ratio, bounds=(0.3, 30), args=(shape,),
                            method="bounded", options={"xatol": 1e-4})
    best[name] = found.fun
    assert 0.31 < found.x < 29.9
    if name == "sech2":
        sech_strength = found.x
        assert abs(found.x - 2) < 0.02 and abs(found.fun - 1) < 2e-4
    else:
        assert found.fun > 1 + 5e-4

# --- Exact excess over the minimum, for an unequal double well ---
U_double = -6 * np.exp(-2 * (x + 1.5)**2) - 3.6 * np.exp(-2 * (x - 1.5)**2)
energy, psi = ground(U_double, h)
k_double = np.sqrt(-energy)
keep = psi > 1e-5 * psi.max()
w = np.gradient(np.log(psi[keep]), h)
assert abs(w[0] - k_double) < 1e-3 and abs(w[-1] + k_double) < 1e-3
total = h * np.sum(U_double**2)
excess_direct = total - 16 * k_double**3 / 3
excess_square = h * np.sum((np.gradient(w, h) - w**2 + k_double**2)**2)
assert excess_direct > 0.03 * total
assert abs(excess_direct - excess_square) < 2e-3 * total

# --- Free search over all grid potentials; no shape is supplied ---
# The bound implies that (1/2) int U^2 + 4 E has minimum -4/3, reached at k = 1.
hs = 0.1
xs = np.arange(-100, 101) * hs


def objective(v):
    U = v / np.sqrt(hs)
    e, vec = ground(U, hs)
    return 0.5 * v @ v + 4 * e, v + 4 * vec**2 / np.sqrt(hs)


start = -np.exp(-(xs - 1)**2) - 0.5 * np.exp(-(xs + 1)**2 / 2)
search = minimize(objective, start * np.sqrt(hs), jac=True, method="L-BFGS-B",
                  options={"maxiter": 1000, "ftol": 1e-14, "gtol": 1e-7})
U_found = search.x / np.sqrt(hs)
centre = np.sum(xs * U_found**2) / np.sum(U_found**2)
shape_error = np.max(np.abs(U_found + 2 / np.cosh(xs - centre)**2))
assert abs(search.fun + 4 / 3) < 5e-3      # grid error is of order hs^2
assert shape_error < 0.03

# --- Tail of the level count in white-noise potentials, at k = 1 ---
# Negative ratios of neighbouring amplitudes count the levels below -k^2.
rng = np.random.default_rng(7)
chains, steps, hn = 4000, 6000, 0.1
exponents = (3.5, 6.5)
noise_size = [hn**1.5 * np.sqrt(8 / (3 * S)) for S in exponents]
inverse = [np.zeros(chains) for _ in exponents]
counts = [0, 0]
for _ in range(steps):
    noise = rng.standard_normal(chains)
    for j in range(2):
        ratio = 2 + hn**2 + noise_size[j] * noise - inverse[j]
        counts[j] += np.count_nonzero(ratio < 0)
        inverse[j] = 1 / ratio
tail_slope = np.log(counts[0] / counts[1]) / (exponents[1] - exponents[0])
assert abs(tail_slope - 1) < 0.06          # counting noise and finite exponents

# --- Worked example: narrow amorphous-oxide wire, rough round parameters ---
mass_ratio, binding, side = 0.3, 0.020, 4.0            # -, eV, nm
rms, corr_length = 0.020, 0.5                          # eV, nm
gap, eps_fast, eps_static, phonon = 3.0, 4.0, 10.0, 0.050
temperature = 300.0
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18  # hbar^2/2m in eV nm^2
k = np.sqrt(binding / kinetic)                         # 1/nm
depth = 2 * kinetic * k**2
width = 2 * np.arccosh(np.sqrt(2)) / k                 # full width at half depth
cost = 4 * (2 * kinetic)**2 * k**3 / 3                 # eV^2 nm
hp = 0.02
xp = np.arange(-1500, 1501) * hp
V = -depth / np.cosh(k * xp)**2
e_phys = kinetic * ground(V / kinetic, hp)[0]
cost_quadrature = hp * np.sum(V**2)
assert abs(e_phys + binding) < 1e-4 * binding
assert abs(cost_quadrature / cost - 1) < 1e-6
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
gamma = rms**2 * corr_length * np.sqrt(2 * np.pi)      # area under correlation
S_white = cost / (2 * gamma)
slope_energy = 2 * binding / (3 * S_white)

# --- Finite correlation length: minimize the cost with correlated disorder ---
hc = 0.05
xc = np.arange(-200, 201) * hc


def correlated_cost(length):
    if length == 0:
        kernel = np.eye(len(xc)) / hc
    else:
        kernel = np.exp(-(xc[:, None] - xc[None, :])**2 / (2 * length**2))
        kernel /= length * np.sqrt(2 * np.pi)
    density = np.exp(-xc**2) / np.sqrt(np.pi)
    for _ in range(30):
        profile = hc * kernel @ density
        lam = brentq(lambda s: ground(-s * profile, hc)[0] + 1, 0.5, 30)
        value = lam**2 * hc * density @ profile
        density = ground(-lam * profile, hc)[1]**2 / hc
    return value


cost_zero = correlated_cost(0)
assert abs(cost_zero / (16 / 3) - 1) < 2e-3
corr_change = correlated_cost(k * corr_length) / cost_zero - 1
corr_leading = 0.4 * (k * corr_length)**2
assert abs(corr_change / corr_leading - 1) < 0.12      # next order in k*length

# --- Subband mixing: cheapest lateral profile, coupled lateral modes 1, 3, 5 ---
t = (np.arange(2000) + 0.5) / 2000
modes = np.array([np.sqrt(2) * np.sin(n * np.pi * t) for n in (1, 3, 5)])
lateral = (modes * modes[0]**2) @ modes.T / len(t)
lateral /= lateral[0, 0]
levels = (np.array([1, 3, 5]) * np.pi / (k * side))**2
levels = levels - levels[0]
U_grid = -2 / np.cosh(xs)**2
T_grid = diags([np.full(len(xs), 2 / hs**2), np.full(len(xs) - 1, -1 / hs**2),
                np.full(len(xs) - 1, -1 / hs**2)], [0, 1, -1])
offsets = (levels[:, None] + levels[None, :]).ravel()
H = (kron(identity(9), T_grid) + kron(diags(offsets), identity(len(xs)))
     + kron(np.kron(lateral, lateral), diags(U_grid))).tocsc()
e_mixed = eigsh(H, k=1, sigma=-1.5, which="LM", return_eigenvectors=False)[0]
e_single = ground(U_grid, hs)[0]
mixing_factor = e_mixed / e_single
assert 1 < mixing_factor < 1.2
mixing_change = mixing_factor**-1.5 - 1

# --- Nonparabolic band: eps (1 + eps/gap) = lateral kinetic energy ---
lateral_energy = 2 * kinetic * (np.pi / side)**2
eps_band = gap * (np.sqrt(1 + 4 * lateral_energy / gap) - 1) / 2
band_mass = 1 + 2 * eps_band / gap
band_change = band_mass**-0.5 - 1

# --- Lattice polarization: second-order energy of a moving electron ---
# Units: hbar = phonon frequency = 2m = 1, coupling alpha = 1, momentum p.


def polarization_energy(p):
    return -dblquad(lambda mu, q: 1 / (q * q - 2 * p * q * mu + 1),
                    0, np.inf, -1, 1)[0] / np.pi


p_small = 0.1
curvature = (polarization_energy(0) - polarization_energy(p_small)) / p_small**2
assert abs(curvature * 6 - 1) < 0.01
alpha = (const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar)
         * (1 / eps_fast - 1 / eps_static)
         * np.sqrt(mass / (2 * phonon * const.e)))
polaron_mass = 1 / (1 - alpha / 6)
polaron_change = polaron_mass**-0.5 - 1
thermal = const.k * temperature / const.e

print("TESTS IN SCALED UNITS")
print(f"best strength of g sech^2(x) well, g = {sech_strength:.3f}")
for name in shapes:
    print(f"lowest cost / bound, {name} well = {best[name]:.4f}")
print(f"double well: k = {k_double:.4f}, cost = {total:.4f}")
print(f"double well: excess, direct = {excess_direct:.4f}")
print(f"double well: excess, from square = {excess_square:.4f}")
print(f"free search: minimum = {search.fun:.4f} (bound gives {-4/3:.4f})")
print(f"free search: largest deviation from 2 sech^2 = {shape_error:.4f}")
print(f"random potentials: exponents S = {exponents[0]}, {exponents[1]}")
print(f"random potentials: levels counted = {counts[0]}, {counts[1]}")
print(f"random potentials: -d ln(count)/dS = {tail_slope:.3f}")
print("WIRE EXAMPLE, ROUGH INPUTS")
print(f"mass = {mass_ratio} electron masses; side = {side} nm")
print(f"binding = {1e3*binding:.1f} meV; gap = {gap} eV")
print(f"disorder rms = {1e3*rms:.1f} meV; length = {corr_length} nm")
print(f"dielectric constants = {eps_fast}, {eps_static}")
print(f"phonon energy = {1e3*phonon:.1f} meV")
print("WIRE EXAMPLE, RESULTS")
print(f"hbar^2/2m = {kinetic:.5f} eV nm^2")
print(f"k = {k:.4f} 1/nm; 1/k = {1/k:.3f} nm")
print(f"well depth = {1e3*depth:.2f} meV; full half-depth width = {width:.3f} nm")
print(f"ground level by diagonalization = {1e3*e_phys:.3f} meV")
print(f"minimum cost, formula = {1e6*cost:.1f} meV^2 nm")
print(f"minimum cost, quadrature = {1e6*cost_quadrature:.1f} meV^2 nm")
print(f"minimum cost = {cost/hartree**2/bohr:.4e} hartree^2 bohr")
print(f"noise strength gamma = {1e6*gamma:.1f} meV^2 nm")
print(f"white-noise exponent S = {S_white:.3f}; exp(-S) = {np.exp(-S_white):.3e}")
print(f"slope energy from the exponent alone, no prefactor = {1e3*slope_energy:.2f} meV")
print("NEGLECTED EFFECTS (change of cost at fixed binding)")
print(f"correlation length: {100*corr_change:+.2f} %")
print(f"correlation length, leading order: {100*corr_leading:+.2f} %")
print(f"subband mixing: binding {1e3*binding*mixing_factor:.2f} meV, "
      f"cost {100*mixing_change:+.2f} %")
print(f"lateral kinetic energy = {1e3*lateral_energy:.1f} meV")
print(f"nonparabolic mass factor = {band_mass:.3f}, cost {100*band_change:+.1f} %")
print(f"polarization: curvature coefficient = {curvature:.4f} (1/6 = {1/6:.4f})")
print(f"polarization: alpha = {alpha:.2f}, mass factor = {polaron_mass:.2f}, "
      f"cost {100*polaron_change:+.1f} %")
print(f"kT at {temperature:.0f} K = {1e3*thermal:.2f} meV; "
      f"binding/kT = {binding/thermal:.3f}")
print("all tests passed")
```

Printed output:

```
TESTS IN SCALED UNITS
best strength of g sech^2(x) well, g = 2.000
lowest cost / bound, sech2 well = 1.0000
lowest cost / bound, square well = 1.1296
lowest cost / bound, Gaussian well = 1.0017
lowest cost / bound, exponential well = 1.0145
lowest cost / bound, skewed well = 1.0006
lowest cost / bound, with barriers well = 1.0459
double well: k = 1.8126, cost = 43.3944
double well: excess, direct = 11.6311
double well: excess, from square = 11.6311
free search: minimum = -1.3349 (bound gives -1.3333)
free search: largest deviation from 2 sech^2 = 0.0056
random potentials: exponents S = 3.5, 6.5
random potentials: levels counted = 20542, 1067
random potentials: -d ln(count)/dS = 0.986
WIRE EXAMPLE, ROUGH INPUTS
mass = 0.3 electron masses; side = 4.0 nm
binding = 20.0 meV; gap = 3.0 eV
disorder rms = 20.0 meV; length = 0.5 nm
dielectric constants = 4.0, 10.0
phonon energy = 50.0 meV
WIRE EXAMPLE, RESULTS
hbar^2/2m = 0.12700 eV nm^2
k = 0.3968 1/nm; 1/k = 2.520 nm
well depth = 40.00 meV; full half-depth width = 4.442 nm
ground level by diagonalization = -20.000 meV
minimum cost, formula = 5375.8 meV^2 nm
minimum cost, quadrature = 5375.8 meV^2 nm
minimum cost = 1.3720e-04 hartree^2 bohr
noise strength gamma = 501.3 meV^2 nm
white-noise exponent S = 5.362; exp(-S) = 4.693e-03
slope energy from the exponent alone, no prefactor = 2.49 meV
NEGLECTED EFFECTS (change of cost at fixed binding)
correlation length: +1.52 %
correlation length, leading order: +1.57 %
subband mixing: binding 20.30 meV, cost -2.24 %
lateral kinetic energy = 156.7 meV
nonparabolic mass factor = 1.100, cost -4.6 %
polarization: curvature coefficient = 0.1674 (1/6 = 0.1667)
polarization: alpha = 1.36, mass factor = 1.29, cost -12.0 %
kT at 300 K = 25.85 meV; binding/kT = 0.774
all tests passed
```
